**Exponential decay in a gap and its loss in a clean metal**

For a finite-range Hermitian \(H\), the program tests \(\|G_{IJ}(E)\|\le(2/a)q^{\lfloor d/2\rfloor}\) with \(q=(b-a)/(b+a)\). Here \(G=(E-H)^{-1}\), \(d\) is the number of hops between site groups \(I\) and \(J\), and \(a\) and \(b\) are the smallest and largest distances from \(E\) to the spectrum. It asserts the bound on a disordered gapped lattice and a (10,0) nanotube, and checks the range and error of the Chebyshev polynomial behind it. A dimerised chain at midgap reproduces the bound's decay rate. Atom-by-atom Green's functions of infinite tubes agree with the channel formulas: at 0.2 eV above midgap, (10,0) decays over 1.45 nm, while (9,0) keeps a constant amplitude apart from the tiny numerical broadening. Further assertions cover truncation residuals, the best banded inverse of a chain, the two-dimensional power law and the thermal density matrix. Block recursion agrees with dense inversion and gives a transmission of 1.9993 per spin for the two open channels of (9,0).

## Numerical check

```python
"""
Result under test: for a finite-range Hermitian H and an energy E in a gap,
   ||G_IJ(E)|| <= (2/a) q**floor(d/2),  q = (b-a)/(b+a),  G = 1/(E-H),
with d the number of hops between site groups I and J, a the distance of E
from the spectrum and b the largest |E - eigenvalue|.  In a clean metal the
elements fail to decay exponentially in at least some directions, and no
short-ranged approximate inverse
exists in operator norm.
Example: zigzag carbon nanotubes (n,0), one pi orbital per atom.
   t hopping (eV), bond length (nm), c = 1.5 bond = spacing of like rings,
   s = 2 t |cos(pi q/n)| second hopping of angular channel q,
   hv = hbar times velocity (eV nm), eta = broadening (eV).
Energies are measured from midgap.
"""
import numpy as np
from scipy import constants as const

t = 2.7
bond = 0.142
c = 1.5 * bond
E = 0.2
tiny = 1e-5
n_cells = 24
inv = np.linalg.inv


def norm2(matrix):
    return np.linalg.norm(matrix, 2)


# ---------- general bound on a disordered gapped square lattice ----------
rng = np.random.default_rng(4)
L = 16
xy = np.array([(i, j) for i in range(L) for j in range(L)])
hops = np.abs(xy[:, None, :] - xy[None, :, :]).sum(axis=2)
random_part = np.triu(rng.uniform(0.5, 1.0, (L * L, L * L)) * (hops == 1))
H_dis = random_part + random_part.T + np.diag((-1.0) ** xy.sum(axis=1))
E_dis = 0.3
lam, vec = np.linalg.eigh(H_dis)
a_dis, b_dis = np.abs(E_dis - lam).min(), np.abs(E_dis - lam).max()
q_dis = (b_dis - a_dis) / (b_dis + a_dis)
G_dis = inv(E_dis * np.eye(L * L) - H_dis)
bound_dis = 2 / a_dis * q_dis ** (hops // 2)
assert np.all(np.abs(G_dis) <= bound_dis)

# the Chebyshev polynomial itself: its range and its error
m = 4
y = (E_dis - lam) ** 2
x = np.clip((b_dis**2 + a_dis**2 - 2 * y) / (b_dis**2 - a_dis**2), -1, 1)
x0 = (b_dis**2 + a_dis**2) / (b_dis**2 - a_dis**2)
residual = np.cos(m * np.arccos(x)) / np.cosh(m * np.arccosh(x0))
poly = (vec * ((1 - residual) / (E_dis - lam))) @ vec.T
assert np.abs(poly[hops >= 2 * m]).max() < 1e-10
assert np.abs(poly[hops == 2 * m - 1]).max() > 1e-6
poly_error = norm2(G_dis - poly)
assert poly_error <= 2 * q_dis**m / a_dis

# ---------- the rate is reached by a dimerised chain at midgap ----------
n_sites = 400
H_dim = np.zeros((n_sites, n_sites))
for i in range(n_sites):
    j = (i + 1) % n_sites
    H_dim[i, j] = H_dim[j, i] = 1.0 if i % 2 == 0 else 1.5
lam_dim = np.abs(np.linalg.eigvalsh(H_dim))
q_dim = (lam_dim.max() - lam_dim.min()) / (lam_dim.max() + lam_dim.min())
row = np.abs(inv(-H_dim)[0])
far, near = max(row[41], row[-41]), max(row[21], row[-21])
measured_q = (far / near) ** 0.1
assert abs(measured_q - q_dim) < 1e-8


# ---------- nanotubes, atom by atom ----------
def tube_cell(n):
    """Four rings of n atoms: cell Hamiltonian and coupling to next cell."""
    one = np.eye(n)
    shift = np.roll(one, 1, axis=1)
    h = np.zeros((4 * n, 4 * n))
    h[:n, n:2*n] = -t * (one + shift)
    h[n:2*n, 2*n:3*n] = -t * one
    h[2*n:3*n, 3*n:] = -t * (one + shift.T)
    u = np.zeros_like(h)
    u[3*n:, :n] = -t * one
    return h + h.T, u


def lead_self_energy(z, h, u):
    """Self-energy of a half-infinite tube attached through u."""
    one = np.eye(len(h))
    surface, bulk = h.astype(complex), h.astype(complex)
    alpha, beta = u.astype(complex), u.T.astype(complex)
    for _ in range(60):
        g = inv(z * one - bulk)
        agb, bga = alpha @ g @ beta, beta @ g @ alpha
        surface = surface + agb
        bulk = bulk + agb + bga
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        if max(np.abs(alpha).max(), np.abs(beta).max()) < 1e-13:
            break
    else:
        raise RuntimeError("lead iteration did not converge")
    return u @ inv(z * one - surface) @ u.T


def infinite_tube(n, eta):
    """Green's function of a stretch of the infinite tube."""
    z = E + 1j * eta
    h, u = tube_cell(n)
    H = np.kron(np.eye(n_cells), h) + np.kron(np.eye(n_cells, k=1), u)
    H = H + np.kron(np.eye(n_cells, k=-1), u.T)
    right = lead_self_energy(z, h, u)
    left = lead_self_energy(z, h, u.T)
    K = z * np.eye(len(H)) - H
    open_K = K.copy()
    open_K[:4*n, :4*n] -= left
    open_K[-4*n:, -4*n:] -= right
    return inv(open_K), K, left, right


def ring_norm(G, n, ring):
    return norm2(G[:n, ring*n:(ring+1)*n])


def channel_norm(n, z, cells):
    """Largest channel amplitude between like rings, from the dispersion."""
    best = 0.0
    for q in range(n):
        s = 2 * t * abs(np.cos(np.pi * q / n))
        if s < 1e-9:
            continue
        C = (z**2 - t**2 - s**2) / (2 * t * s)
        root = C + np.sqrt(C**2 - 1 + 0j)
        root = root if abs(root) < 1 else 1 / root
        size = abs(z / (t * s) * root**cells / (root - 1 / root))
        best = max(best, size)
    return best


def truncation_residual(G, K, n, reach):
    """Norm of one ring column of 1-(z-H)X, X = G cut beyond reach rings."""
    centre = 2 * n_cells
    cols = slice(centre * n, (centre + 1) * n)
    ring = np.arange(len(G)) // n
    X = G[:, cols] * (np.abs(ring - centre) <= reach)[:, None]
    return norm2(np.eye(len(G))[:, cols] - K @ X)


G_gap, K_gap, _, _ = infinite_tube(10, tiny)
G_met, K_met, sig_L, sig_R = infinite_tube(9, tiny)

# spectrum of the (10,0) tube from Bloch matrices
h10, u10 = tube_cell(10)
levels = []
for k in np.linspace(0, np.pi, 13):
    levels.append(np.abs(np.linalg.eigvalsh(
        h10 + u10 * np.exp(1j*k) + u10.T * np.exp(-1j*k))))
half_gap, top = np.min(levels), np.max(levels)
s10 = min((2*t*abs(np.cos(np.pi*q/10)) for q in range(10)),
          key=lambda value: abs(value - t))
assert abs(half_gap - abs(s10 - t)) < 1e-9 and abs(top - 3*t) < 1e-9


def decay_constant(energy, gap_half, s):
    return 2/c * np.arcsinh(np.sqrt((gap_half**2-energy**2) / (4*t*s)))


kappa = decay_constant(E, half_gap, s10)
kappa_mid = decay_constant(0.0, half_gap, s10)
measured_kappa = np.log(ring_norm(G_gap, 10, 40)
                        / ring_norm(G_gap, 10, 80)) / (20*c)
assert abs(measured_kappa / kappa - 1) < 1e-3
a, b = half_gap - E, top + E
q_tube = (b - a) / (b + a)
for ring in range(1, 4*n_cells):
    assert ring_norm(G_gap, 10, ring) <= 2/a * q_tube**(ring//2)
bound_length = c / np.log(1 / q_tube)
for cells in (10, 20, 40):
    for G, n in ((G_gap, 10), (G_met, 9)):
        exact = channel_norm(n, E + 1j*tiny, cells)
        assert abs(ring_norm(G, n, 2*cells) / exact - 1) < 1e-3


# ---------- metallic tube: velocity, plateau, broadening ----------
def velocity(s, energy):
    """hbar v from a finite difference of the band, in eV nm."""
    k = np.arccos((energy**2 - t**2 - s**2) / (2*t*s)) / c
    band = lambda kk: np.sqrt(t**2 + s**2 + 2*t*s*np.cos(kk*c))
    step = 1e-5
    return abs(band(k + step) - band(k - step)) / (2*step)


hv = velocity(t, E)
plateau = c / (2*hv)
assert abs(ring_norm(G_met, 9, 80) / plateau - 1) < 1e-3
eta_test = 0.05
G_broad = infinite_tube(9, eta_test)[0]
broad_ratio = ring_norm(G_broad, 9, 80) / ring_norm(G_broad, 9, 40)
broad_formula = np.exp(-eta_test * 20*c / hv)
assert abs(broad_ratio / broad_formula - 1) < 3e-3

# ---------- truncation residuals ----------
res_gap = [truncation_residual(G_gap, K_gap, 10, r) for r in (20, 40)]
res_met = [truncation_residual(G_met, K_met, 9, r) for r in (20, 40)]
assert abs(res_gap[1] / res_gap[0] / np.exp(-10*kappa*c) - 1) < 2e-3
for value in res_met:
    assert abs(value / (2*t*plateau) - 1) < 2e-3

# ---------- block recursion finds the far corner; transmission ----------
h9, u9 = tube_cell(9)
zI = (E + 1j*tiny) * np.eye(36)
g = inv(zI - h9 - sig_L)
corner = g.copy()
for cell in range(1, n_cells):
    extra = sig_R if cell == n_cells - 1 else 0
    g = inv(zI - h9 - u9.T @ g @ u9 - extra)
    corner = corner @ u9 @ g
recursion_error = np.abs(corner - G_met[:36, -36:]).max()
assert recursion_error < 1e-8
gamma_L = 1j * (sig_L - sig_L.conj().T)
gamma_R = 1j * (sig_R - sig_R.conj().T)
transmission = np.trace(gamma_L @ corner @ gamma_R @ corner.conj().T).real
assert abs(transmission - 2) < 3e-3


# ---------- best banded inverse of a uniform chain, hopping 1 ----------
def best_banded(z, reach, n_k=4096):
    size = 2*reach + 1
    A = np.zeros((size + 2, size), complex)
    for j in range(size):
        A[j, j] = A[j+2, j] = -1
        A[j+1, j] = z
    unit = np.zeros(size + 2, complex)
    unit[reach + 1] = 1
    X = np.linalg.lstsq(A, unit, rcond=None)[0]
    rest = unit - A @ X
    operator = np.abs(np.fft.fft(rest, n_k)).max()
    return np.linalg.norm(rest), operator, np.abs(np.fft.fft(X, n_k)).max()


eta_chain, reach = 1e-3, 100
E_chain = 2*np.cos(2*np.pi*683/4096)
column, operator, size_X = best_banded(E_chain + 1j*eta_chain, reach)
column_gap, operator_gap, _ = best_banded(2.1, reach)
assert operator >= 1 - eta_chain*size_X - 1e-9 and operator > 0.9
assert abs(column / np.sqrt(2/(2*reach+3)) - 1) < 0.05
assert operator_gap < 1e-8

# ---------- two dimensions: square lattice, hopping -1, energy -3 ----------
eta_2d = 1e-3
ky = 2*np.pi*np.arange(400000)/400000
e = -3 + 2*np.cos(ky) + 1j*eta_2d
root = (-e + np.sqrt(e*e - 4)) / 2
root = np.where(np.abs(root) < 1, root, 1/root)
kx = np.arccos(0.5)
v2 = 2*np.sin(kx)
power_formula = np.sqrt(np.sin(kx) / (2*np.pi)) / v2
scaled_2d = []
for dist in (50, 200):
    value = abs(np.mean(root**dist / (root - 1/root)))
    scaled_2d.append(value * np.sqrt(dist) * np.exp(eta_2d*dist/v2))
    assert abs(scaled_2d[-1] / power_formula - 1) < 0.03

# ---------- thermal density matrix of a half-filled uniform chain ----------
kT_chain = 0.05
k_grid = 2*np.pi*np.arange(4096)/4096
fermi = 0.5*(1 - np.tanh(np.cos(k_grid)/kT_chain))
rho = np.abs(np.fft.ifft(fermi))
rate = np.log(rho[81]/rho[121])/40
rate_formula = np.arcsinh(np.pi*kT_chain/2)
assert abs(rate/rate_formula - 1) < 1e-3

# ---------- sizes of neglected effects ----------
kT = const.k*300/const.e
thermal_length = hv/(np.pi*kT)
curvature_half = 0.04
hv_curved = velocity(t + curvature_half, E)
curved_formula = np.sqrt(1 - (curvature_half/E)**2)
assert abs(hv_curved/hv/curved_formula - 1) < 0.02
curved_length = 1/decay_constant(0, curvature_half, t + curvature_half)
free_path = 1000.0
eta_path = hv/(2*free_path)
wide_half = 1.5*half_gap
wide_length = 1/decay_constant(E, wide_half, t + wide_half)
cut = np.log(1e6)

print(f"Hopping {t} eV, bond {bond} nm, like-ring spacing {c:.3f} nm")
print(f"Energy above midgap: {E} eV; lead broadening {tiny:.0e} eV")
for n in (10, 9):
    print(f"Diameter of ({n},0): {n*np.sqrt(3)*bond/np.pi:.3f} nm")
print(f"(10,0) second hopping s of the gap channel: {s10:.4f} eV")
print(f"(10,0) half gap {half_gap:.4f} eV, full gap {2*half_gap:.4f} eV")
print(f"(10,0) a = {a:.4f} eV, b = {b:.4f} eV, q = {q_tube:.4f}")
print(f"(10,0) kappa: formula {kappa:.4f}, matrix {measured_kappa:.4f} 1/nm")
print(f"(10,0) decay length at E: {1/kappa:.3f} nm")
print(f"(10,0) unlike-ring decay length at midgap, one way: {1/kappa_mid:.3f} nm")
print(f"(10,0) decay length allowed by bound: {bound_length:.3f} nm")
print("Ring-block norms of G (1/eV): distance, (10,0), bound, (9,0)")
for cells in (10, 20, 40):
    print(f"  {cells*c:.2f} nm: {ring_norm(G_gap, 10, 2*cells):.3e}, "
          f"{2/a*q_tube**cells:.3e}, {ring_norm(G_met, 9, 2*cells):.5f}")
print(f"(9,0) hbar v {hv:.4f} eV nm, v {hv*1e-9*const.e/const.hbar:.3e} m/s")
print(f"(9,0) plateau c/(2 hbar v): {plateau:.5f} 1/eV")
print(f"(9,0) eta {eta_test} eV, ratio over {20*c:.2f} nm: "
      f"matrix {broad_ratio:.4f}, formula {broad_formula:.4f}")
for i, r in enumerate((20, 40)):
    print(f"Ring-column truncation residual, cut {r} rings ({r*c/2:.2f} nm): "
          f"(10,0) {res_gap[i]:.4f}, (9,0) {res_met[i]:.4f}")
print(f"(10,0) distance for factor 1e-6: {cut/kappa:.2f} nm")
print(f"(10,0) atoms within it, both sides: {2*cut/kappa*20/c:.0f}")
print(f"(9,0) same at eta = 1 meV: {cut*hv/1e-3/1000:.2f} micrometre")
print(f"(9,0) transmission per spin: {transmission:.4f}")
print(f"Recursion minus dense inverse, largest: {recursion_error:.1e} 1/eV")
print(f"Disordered lattice: sites {L*L}, E {E_dis}, a {a_dis:.4f}, "
      f"b {b_dis:.4f}, q {q_dis:.4f}")
print(f"Chebyshev m = {m}: error {poly_error:.4f}, "
      f"bound {2*q_dis**m/a_dis:.4f}")
print(f"Dimerised chain 1, 1.5: q {q_dim:.6f}, measured {measured_q:.6f}")
print(f"Best banded inverse, reach {reach} sites, hopping 1:")
print(f"  metal E {E_chain:.4f}, eta {eta_chain}: column {column:.4f}, "
      f"operator {operator:.4f}")
print(f"  metal: norm of X {size_X:.2f}, "
      f"lower bound {1-eta_chain*size_X:.4f}")
print(f"  gap E 2.1: column {column_gap:.1e}, operator {operator_gap:.1e}")
print(f"2D |G| sqrt(distance) at 50, 200 sites: {scaled_2d[0]:.4f}, "
      f"{scaled_2d[1]:.4f}; formula {power_formula:.4f}")
print(f"Thermal chain kT {kT_chain}: rate {rate:.5f}, "
      f"formula {rate_formula:.5f} per site")
print(f"kT at 300 K: {kT*1000:.2f} meV; (10,0) band edge {a/kT:.1f} kT away")
print(f"(9,0) thermal density-matrix length, 300 K: {thermal_length:.2f} nm")
print(f"(9,0) rough curvature gap {2*curvature_half} eV, s raised: velocity ratio "
      f"at E {hv_curved/hv:.4f}")
print(f"  unlike-ring decay length at midgap with that gap, one way: {curved_length:.1f} nm")
print(f"Rough mean free path {free_path:.0f} nm: eta {eta_path*1000:.3f} meV, "
      f"amplitude length {hv/eta_path:.0f} nm")
print(f"(10,0) gap widened 1.5 times by raising s alone: decay length {wide_length:.3f} nm")
print("every check passed")
```

Printed output:

```
Hopping 2.7 eV, bond 0.142 nm, like-ring spacing 0.213 nm
Energy above midgap: 0.2 eV; lead broadening 1e-05 eV
Diameter of (10,0): 0.783 nm
Diameter of (9,0): 0.705 nm
(10,0) second hopping s of the gap channel: 3.1740 eV
(10,0) half gap 0.4740 eV, full gap 0.9481 eV
(10,0) a = 0.2740 eV, b = 8.3000 eV, q = 0.9361
(10,0) kappa: formula 0.6886, matrix 0.6886 1/nm
(10,0) decay length at E: 1.452 nm
(10,0) unlike-ring decay length at midgap, one way: 1.317 nm
(10,0) decay length allowed by bound: 3.224 nm
Ring-block norms of G (1/eV): distance, (10,0), bound, (9,0)
  2.13 nm: 1.828e-02, 3.770e+00, 0.18531
  4.26 nm: 4.217e-03, 1.947e+00, 0.18530
  8.52 nm: 2.244e-04, 5.196e-01, 0.18528
(9,0) hbar v 0.5747 eV nm, v 8.731e+05 m/s
(9,0) plateau c/(2 hbar v): 0.18531 1/eV
(9,0) eta 0.05 eV, ratio over 4.26 nm: matrix 0.6903, formula 0.6903
Ring-column truncation residual, cut 20 rings (2.13 nm): (10,0) 0.2562, (9,0) 1.0006
Ring-column truncation residual, cut 40 rings (4.26 nm): (10,0) 0.0591, (9,0) 1.0006
(10,0) distance for factor 1e-6: 20.06 nm
(10,0) atoms within it, both sides: 3768
(9,0) same at eta = 1 meV: 7.94 micrometre
(9,0) transmission per spin: 1.9993
Recursion minus dense inverse, largest: 2.6e-16 1/eV
Disordered lattice: sites 256, E 0.3, a 0.7000, b 3.5016, q 0.6668
Chebyshev m = 4: error 0.5436, bound 0.5648
Dimerised chain 1, 1.5: q 0.666667, measured 0.666667
Best banded inverse, reach 100 sites, hopping 1:
  metal E 0.9991, eta 0.001: column 0.0994, operator 0.9983
  metal: norm of X 18.74, lower bound 0.9813
  gap E 2.1: column 1.6e-14, operator 5.6e-14
2D |G| sqrt(distance) at 50, 200 sites: 0.2143, 0.2143; formula 0.2143
Thermal chain kT 0.05: rate 0.07846, formula 0.07846 per site
kT at 300 K: 25.85 meV; (10,0) band edge 10.6 kT away
(9,0) thermal density-matrix length, 300 K: 7.08 nm
(9,0) rough curvature gap 0.08 eV, s raised: velocity ratio at E 0.9871
  unlike-ring decay length at midgap with that gap, one way: 14.5 nm
Rough mean free path 1000 nm: eta 0.287 meV, amplitude length 2000 nm
(10,0) gap widened 1.5 times by raising s alone: decay length 0.949 nm
every check passed
```
